**High-temperature equivalence of nonpolar optical and acoustic scattering**

For $kT\gg\hbar\omega$ and $E\gg\hbar\omega$, the nonpolar optical rate becomes the acoustic deformation-potential rate with $\Xi/s$ replaced by $D_0/\omega$. Here $D_0$ is the optical coupling, $\omega$ the phonon frequency, $\Xi$ the acoustic deformation potential, $s$ the sound speed and $E$ the carrier energy. The program asserts that the optical formula agrees with a k-space sum over an ellipsoidal valley, and that the acoustic formula agrees with a q-integral that keeps the Bose factor and the inelasticity. It compares the optical formula with that q-integral at six combinations of energy and temperature with $\hbar\omega/kT\le0.05$; the largest mismatch is 0.13%. It also asserts the second-order error of the limit, the logarithm in the mobility ratio, the $T^{-3/2}$ law, and the mean relaxation time against a Monte Carlo velocity correlation. For rough silicon parameters at 300 K, the full mobility exceeds the limiting one by 9% for a 12 meV phonon and by a factor of 3.5 for a 61 meV phonon.

## Numerical verification

```python
# Result under test: for kT >> hbar*omega (and E >> hbar*omega) the nonpolar
# optical rate  pi D0^2/(rho omega) [N g(E+hw) + (N+1) g(E-hw)]  becomes the
# acoustic rate 2 pi Xi^2 kT g(E)/(hbar rho s^2) with Xi/s = D0/omega.
# D0: optical coupling (energy/length), Xi: acoustic deformation potential,
# s: sound speed, rho: mass density, N: Bose number, hw: phonon energy,
# g: density of states per spin and valley, E: carrier energy. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, gammainc

hbar, kB, e, m0 = const.hbar, const.k, const.e, const.m_e
meV = 1e-3 * e

# Rough typical model parameters for electrons in silicon
m_long, m_trans = 0.92 * m0, 0.19 * m0
m_dos = (m_long * m_trans**2) ** (1 / 3)
m_cond = 3 / (1 / m_long + 2 / m_trans)
rho, sound, Xi = 2330.0, 9.0e3, 9.0 * e
soft = (0.5e10 * e, 12 * meV / hbar)      # (D0 in J/m, omega)
hard = (11e10 * e, 61 * meV / hbar)
T0 = 300.0


def dos(E):
    return (2 * m_dos) ** 1.5 * np.sqrt(np.maximum(E, 0)) / (4 * np.pi**2 * hbar**3)


def bose(energy, T):
    return 1 / np.expm1(energy / (kB * T))


def optical_parts(E, T, mode):
    D0, w = mode
    pref = np.pi * D0**2 / (rho * w)
    n = bose(hbar * w, T)
    return pref * n * dos(E + hbar * w), pref * (n + 1) * dos(E - hbar * w)


def optical_rate(E, T, mode):
    absorb, emit = optical_parts(E, T, mode)
    return absorb + emit


def acoustic_rate(E, T, xi, s):
    return 2 * np.pi * xi**2 * kB * T * dos(E) / (hbar * rho * s**2)


def equivalent_xi(mode, s):
    return mode[0] * s / mode[1]


def limit_rate(E, T, mode):
    return acoustic_rate(E, T, equivalent_xi(mode, sound), sound)


def mean_tau(rate, T, kink=0.5):
    """Average of 1/rate with weight eps^1.5 exp(-eps), eps = E/kT."""
    def f(eps):
        return eps**1.5 * np.exp(-eps) / rate(eps * kB * T)
    edges = [0.0] + sorted({kink, 1.0, 5.0}) + [60.0]
    total = sum(quad(f, a, b, limit=200)[0] for a, b in zip(edges, edges[1:]) if b > a)
    return total / gamma(2.5)


def optical_tau(T, mode):
    return mean_tau(lambda E: optical_rate(E, T, mode), T, hbar * mode[1] / (kB * T))


def limit_tau(T, mode):
    return mean_tau(lambda E: limit_rate(E, T, mode), T)


def exponent(T, mode):
    h = 0.01
    return (np.log(optical_tau(T * (1 + h), mode) / optical_tau(T * (1 - h), mode))
            / np.log((1 + h) / (1 - h)))


# Test: golden-rule sum over k-space of an ellipsoidal valley, Gaussian delta
def optical_rate_grid(E, T, mode, points=110, width=2 * meV):
    D0, w = mode
    top = E + hbar * w + 8 * width
    u = (np.arange(points) + 0.5) / points
    masses = (m_trans, m_trans, m_long)
    kmax = [np.sqrt(2 * m * top) / hbar for m in masses]
    en = [(hbar * km * u) ** 2 / (2 * m) for km, m in zip(kmax, masses)]
    energy = en[0][:, None, None] + en[1][None, :, None] + en[2][None, None, :]
    cell = 8 * np.prod(kmax) / points**3 / (2 * np.pi) ** 3

    def states(target):
        z = (energy - target) / width
        return cell * np.exp(-z * z / 2).sum() / (width * np.sqrt(2 * np.pi))
    n = bose(hbar * w, T)
    coupling = hbar * D0**2 / (2 * rho * w)
    return 2 * np.pi / hbar * coupling * (
        n * states(E + hbar * w) + (n + 1) * states(E - hbar * w))


grid_ratio = optical_rate_grid(50 * meV, T0, soft) / optical_rate(50 * meV, T0, soft)
assert abs(grid_ratio - 1) < 2e-3     # broadening and grid error

# Test: acoustic rate from the q-integral with Bose factor and inelasticity
nodes, weights = np.polynomial.legendre.leggauss(40)


def acoustic_integral(E, T, xi, s):
    k = np.sqrt(2 * m_dos * E) / hbar
    out = momentum = 0.0
    for sign in (1, -1):              # +1 absorption, -1 emission
        qmax = 2 * k + sign * 2 * m_dos * s / hbar
        q = qmax * (nodes + 1) / 2
        cosine = sign * m_dos * s / (hbar * k) - q / (2 * k)
        number = bose(hbar * s * q, T) + (sign < 0)
        f = weights * qmax / 2 * q**2 * number
        out += f.sum()
        momentum += (f * (-q * cosine / k)).sum()
    pref = xi**2 * m_dos / (4 * np.pi * rho * s * hbar**2 * k)
    return pref * out, pref * momentum


E_ref = 1.5 * kB * T0
slow = sound / 10                     # makes the acoustic process nearly elastic
for value in acoustic_integral(E_ref, T0, Xi, slow):
    assert abs(value / acoustic_rate(E_ref, T0, Xi, slow) - 1) < 1e-3
ac_out, ac_mom = [v / acoustic_rate(E_ref, T0, Xi, sound) - 1
                  for v in acoustic_integral(E_ref, T0, Xi, sound)]
assert max(abs(ac_out), abs(ac_mom)) < 0.03

# Test: equivalence, optical rate against the acoustic q-integral
worst = 0.0
for x in (0.05, 0.025):
    T_hot = hbar * soft[1] / (x * kB)
    for eps in (0.7, 1.5, 4.0):
        E = eps * kB * T_hot
        ac = acoustic_integral(E, T_hot, equivalent_xi(soft, slow), slow)[1]
        worst = max(worst, abs(optical_rate(E, T_hot, soft) / ac - 1))
assert worst < 3e-3


# Test: second-order expansion of the ratio R and the logarithm in the mobility
def ratio_R(eps, x):
    n = 1 / np.expm1(x)
    return x / 2 * (n * np.sqrt(1 + x / eps) + (n + 1) * np.sqrt(max(1 - x / eps, 0)))


for eps in (0.7, 2.0, 5.0):
    series = 1 / 12 - 1 / (4 * eps) - 1 / (8 * eps**2)
    assert abs((ratio_R(eps, 0.01) - 1) / 1e-4 - series) < 1e-3


def mobility_excess(x):
    def f(eps):
        return eps * np.exp(-eps) * (1 / ratio_R(eps, x) - 1) if eps > 0 else 0.0
    edges = [0, x, 10 * x, 100 * x, 1, 60]
    return sum(quad(f, a, b, epsabs=1e-13, epsrel=1e-5, limit=200)[0]
               for a, b in zip(edges, edges[1:])) / x**2


log_slope = (mobility_excess(1e-4) - mobility_excess(1e-3)) / np.log(10)
assert abs(log_slope - 1 / 8) < 0.003

# Test: mobility average against a Monte Carlo velocity correlation
rng = np.random.default_rng(7)
count = 1_000_000
E = kB * T0 * rng.gamma(1.5, size=count)
vz = np.sqrt(2 * E / m_dos) * rng.uniform(-1, 1, count)
v_start, path = vz.copy(), np.zeros(count)
for flight in range(4):
    absorb, emit = optical_parts(E, T0, soft)
    path += vz * rng.exponential(size=count) / (absorb + emit)
    up = rng.random(count) * (absorb + emit) < absorb
    E = np.maximum(E + np.where(up, 1, -1) * hbar * soft[1], 0)
    vz = np.sqrt(2 * E / m_dos) * rng.uniform(-1, 1, count)
tau_mc = np.mean(v_start * path) * m_dos / (kB * T0)
tau_soft = optical_tau(T0, soft)
assert abs(tau_mc / tau_soft - 1) < 0.02      # statistical error below 0.5 %

# Test: closed form of the mean time and the T^(-3/2) law
closed = 4 / (3 * np.sqrt(np.pi)) / limit_rate(kB * T0, T0, soft)
assert abs(limit_tau(T0, soft) / closed - 1) < 1e-6
T_hot = hbar * soft[1] / (0.02 * kB)
hot_exponent = exponent(T_hot, soft)
assert abs(hot_exponent + 1.5) < 0.01


# Test: rms acoustic energy exchange, isotropic final directions
def mean_q2(k1, k2):
    return np.sum(weights / 2 * (k1**2 + k2**2 - 2 * k1 * k2 * nodes))


k_ref = np.sqrt(2 * m_dos * E_ref) / hbar
rms_exchange = hbar * sound * np.sqrt(mean_q2(k_ref, k_ref))
assert abs(rms_exchange / np.sqrt(4 * m_dos * sound**2 * E_ref) - 1) < 1e-10


# Sizes of neglected effects
def first_order_over_zero(E, T, mode):
    """Rate for coupling D1*q over rate for D0, divided by (D1/D0)^2."""
    hw = hbar * mode[1]
    k = np.sqrt(2 * m_dos * E) / hbar
    parts = optical_parts(E, T, mode)
    ks = [np.sqrt(2 * m_dos * max(E + d, 0)) / hbar for d in (hw, -hw)]
    return sum(p * mean_q2(k, kf) for p, kf in zip(parts, ks)) / sum(parts)


D1_match = soft[0] / np.sqrt(first_order_over_zero(E_ref, T0, soft))
D1_growth = (first_order_over_zero(2 * E_ref, T0, soft)
             / first_order_over_zero(E_ref, T0, soft))
alpha = 0.5 / e                       # rough nonparabolicity, 1/J


def kane_volume(E):
    return (E * (1 + alpha * E)) ** 1.5


h = 1e-4 * E_ref
kane = ((kane_volume(E_ref + h) - kane_volume(E_ref - h)) / (2 * h)
        / (1.5 * np.sqrt(E_ref)) - 1)
Nc = 12 * kB * T0 * quad(lambda y: dos(y * kB * T0) * np.exp(-y), 0, 50)[0]
n_carriers = 1e21
s_low, s_high = 8.4e3, 9.4e3          # rough longitudinal speeds by direction


def mob(tau):
    return e * tau / m_cond * 1e4


def total_tau(modes):
    return mean_tau(lambda E: acoustic_rate(E, T0, Xi, sound)
                    + sum(optical_rate(E, T0, m) for m in modes), T0,
                    hbar * hard[1] / (kB * T0))


print(f"masses m_l, m_t, m_d, m_c (m0): {m_long/m0:.2f} {m_trans/m0:.2f} "
      f"{m_dos/m0:.4f} {m_cond/m0:.4f}")
print(f"density {rho/1000:.2f} g/cm3, sound speed {sound*100:.2e} cm/s, Xi {Xi/e:.1f} eV")
print(f"kT at {T0:.0f} K = {kB*T0/meV:.2f} meV; reference E = 1.5 kT = {E_ref/meV:.2f} meV")
for name, mode in (("soft", soft), ("hard", hard)):
    x = hbar * mode[1] / (kB * T0)
    print(f"{name} mode: hw {hbar*mode[1]/meV:.0f} meV, D0 {mode[0]/e/100:.2e} eV/cm, "
          f"omega {mode[1]:.3e} 1/s")
    print(f"  hw/kT {x:.3f}, N {bose(hbar*mode[1], T0):.4f}, "
          f"D0*s/omega {equivalent_xi(mode, sound)/e:.3f} eV")
    print(f"  fraction of carriers with E < hw: {gammainc(1.5, x):.3f}")
    print(f"  rate at 1.5 kT: full {optical_rate(E_ref, T0, mode):.3e} 1/s, "
          f"limit {limit_rate(E_ref, T0, mode):.3e} 1/s")
    print(f"  mobility alone: full {mob(optical_tau(T0, mode)):.4g}, "
          f"limit {mob(limit_tau(T0, mode)):.4g} cm2/Vs")
print(f"acoustic rate at 1.5 kT: {acoustic_rate(E_ref, T0, Xi, sound):.3e} 1/s")
tau_ac = mean_tau(lambda E: acoustic_rate(E, T0, Xi, sound), T0)
print(f"acoustic mobility alone: {mob(tau_ac):.4g} cm2/Vs")
print(f"soft/acoustic limiting rate (Xi_eq/Xi)^2: {(equivalent_xi(soft, sound)/Xi)**2:.4f}")
print(f"mobility, acoustic + hard: {mob(total_tau([hard])):.4g} cm2/Vs")
print(f"mobility, acoustic + hard + soft: {mob(total_tau([hard, soft])):.4g} cm2/Vs")
print("soft mode at 300 K, full rate / limit rate:")
for E_meV in (1, 5, 12, 20, 50, 100):
    r = optical_rate(E_meV * meV, T0, soft) / limit_rate(E_meV * meV, T0, soft)
    print(f"  E = {E_meV} meV: {r:.4f}")
print("T (K); full/limit mobility soft, hard; exponent dln(mu)/dln(T) soft, hard:")
for T in (150.0, 300.0, 600.0):
    r1, r2 = [optical_tau(T, m) / limit_tau(T, m) for m in (soft, hard)]
    print(f"  {T:.0f}; {r1:.4f}, {r2:.4f}; {exponent(T, soft):.3f}, {exponent(T, hard):.3f}")
print(f"exponent, soft mode, at hw/kT = 0.02 (formal limit): {hot_exponent:.4f}")
print(f"k-space sum / optical formula: {grid_ratio:.5f}")
print(f"largest optical-acoustic mismatch for hw/kT <= 0.05: {worst:.2e}")
print(f"coefficient of x^2 ln(1/x) in mobility ratio: {log_slope:.4f}")
print(f"Monte Carlo / formula mean time: {tau_mc/tau_soft:.4f}")
print(f"rms acoustic energy exchange at 1.5 kT, spherical valley: {rms_exchange/meV:.2f} meV")
print("Neglected effects at 300 K:")
print(f"  acoustic formula error, out-rate {100*ac_out:.2f} %, momentum {100*ac_mom:.2f} %")
print(f"  nonparabolicity {alpha*e:.1f} 1/eV: density of states {100*kane:+.1f} % at 1.5 kT")
print(f"  Nc {Nc*1e-6:.2e} cm-3; n {n_carriers*1e-6:.0e} cm-3: "
      f"band-edge occupation {n_carriers/Nc:.1e}")
print(f"  sound speed {s_low*100:.1e} to {s_high*100:.1e} cm/s: "
      f"acoustic rate factor {(s_high/s_low)**2:.2f}")
print(f"  first-order coupling giving the soft scattering rate at 1.5 kT, spherical valley: {D1_match/e:.2f} eV")
print(f"  first-order/zero-order scattering rate at 3 kT, if equal at 1.5 kT: {D1_growth:.3f}")
print("PASS")
```

Output:

```
masses m_l, m_t, m_d, m_c (m0): 0.92 0.19 0.3214 0.2583
density 2.33 g/cm3, sound speed 9.00e+05 cm/s, Xi 9.0 eV
kT at 300 K = 25.85 meV; reference E = 1.5 kT = 38.78 meV
soft mode: hw 12 meV, D0 5.00e+07 eV/cm, omega 1.823e+13 1/s
  hw/kT 0.464, N 1.6929, D0*s/omega 2.468 eV
  fraction of carriers with E < hw: 0.181
  rate at 1.5 kT: full 1.512e+11 1/s, limit 1.560e+11 1/s
  mobility alone: full 4.376e+04, limit 4.021e+04 cm2/Vs
hard mode: hw 61 meV, D0 1.10e+09 eV/cm, omega 9.268e+13 1/s
  hw/kT 2.360, N 0.1043, D0*s/omega 10.682 eV
  fraction of carriers with E < hw: 0.806
  rate at 1.5 kT: full 5.769e+11 1/s, limit 2.922e+12 1/s
  mobility alone: full 7552, limit 2147 cm2/Vs
acoustic rate at 1.5 kT: 2.074e+12 1/s
acoustic mobility alone: 3024 cm2/Vs
soft/acoustic limiting rate (Xi_eq/Xi)^2: 0.0752
mobility, acoustic + hard: 2013 cm2/Vs
mobility, acoustic + hard + soft: 1920 cm2/Vs
soft mode at 300 K, full rate / limit rate:
  E = 1 meV: 1.4166
  E = 5 meV: 0.7245
  E = 12 meV: 0.5556
  E = 20 meV: 0.8923
  E = 50 meV: 0.9824
  E = 100 meV: 1.0021
T (K); full/limit mobility soft, hard; exponent dln(mu)/dln(T) soft, hard:
  150; 1.3271, 21.9537; -1.984, -5.182
  300; 1.0885, 3.5181; -1.649, -3.304
  600; 1.0252, 1.5288; -1.544, -2.210
exponent, soft mode, at hw/kT = 0.02 (formal limit): -1.5005
k-space sum / optical formula: 0.99975
largest optical-acoustic mismatch for hw/kT <= 0.05: 1.32e-03
coefficient of x^2 ln(1/x) in mobility ratio: 0.1249
Monte Carlo / formula mean time: 1.0031
rms acoustic energy exchange at 1.5 kT, spherical valley: 4.79 meV
Neglected effects at 300 K:
  acoustic formula error, out-rate -0.67 %, momentum -0.95 %
  nonparabolicity 0.5 1/eV: density of states +4.9 % at 1.5 kT
  Nc 2.74e+19 cm-3; n 1e+15 cm-3: band-edge occupation 3.6e-05
  sound speed 8.4e+05 to 9.4e+05 cm/s: acoustic rate factor 1.25
  first-order coupling giving the soft scattering rate at 1.5 kT, spherical valley: 6.22 eV
  first-order/zero-order scattering rate at 3 kT, if equal at 1.5 kT: 1.999
PASS
```
